\section*{Wilson's effective partition integral and its reduction to Burton-Prim-Slichter form}

\section{The balance at the interface}

Q: A growing crystal with partition coefficient $k<1$ rejects dopant into the melt. Why should the dopant it takes up be describable by one number, when the melt in front of it is stirred in three dimensions?

A: It is so under definite conditions. Let a planar interface advance at constant speed $V>0$ into a dilute melt occupying $z>0$, with $z$ measured from the interface. Take the diffusivity $D$ constant, neglect diffusion in the solid, and let solid and melt have equal densities. In the interface frame the axial melt velocity is
\begin{equation}
w(z)=-V-v(z),\qquad v(0)=0,\quad v\ge 0 .
\end{equation}
The part $-V$ is melt approaching because the crystal consumes it; $v$ is the stirring flow towards the crystal. It is continuous and depends on $z$ alone, as under a wide rotating disk. A concentration $C(z)$ without radial variation is then consistent. For an incompressible melt $\nabla\cdot(\mathbf u C)=\mathbf u\cdot\nabla C=wC'$, so the steady balance is
\begin{equation}
DC''-wC'=0 .\label{eq:transport}
\end{equation}

Q: And at the interface?

A: The solute flux in the $+z$ direction is $wC-DC'$. At $z=0$ it must equal the flux into the crystal, $-VkC_0$, where $C_0=C(0)$ and local equilibrium gives the solid concentration $kC_0$. Since $w(0)=-V$,
\begin{equation}
-VC_0-DC'(0)=-VkC_0
\;\Rightarrow\;
DC'(0)=-V(1-k)C_0 .\label{eq:bc}
\end{equation}
For $k<1$ the slope is negative: rejected solute piles up at the crystal. Far away $C\to C_L$, the bulk value, and the number sought is $k_{\rm eff}=kC_0/C_L$.

\section{Two integrations}

Q: Can you find $C_0/C_L$ without choosing a flow?

A: Yes. Equation \eqref{eq:transport} is first order in $C'$, so
\begin{equation}
C'(z)=C'(0)E(z),\qquad
E(z)=\exp\!\left[\frac1D\int_0^z w(z')\,dz'\right].
\end{equation}
Integrating from the interface to the bulk and inserting \eqref{eq:bc},
\begin{align}
C_L-C_0&=C'(0)\int_0^\infty E\,dz
=-(1-k)C_0\,\Delta,\\
\Delta&=\frac VD\int_0^\infty
\exp\!\left[\frac1D\int_0^z w(z')\,dz'\right]dz .\label{eq:Delta}
\end{align}
Thus $C_L=C_0[1-(1-k)\Delta]$, and
\begin{equation}
k_{\rm eff}=\frac{k}{1-(1-k)\Delta}.\label{eq:wilson}
\end{equation}
This is Wilson's expression. The whole continuous velocity field enters through $\Delta$.

Q: What stops the denominator from vanishing?

A: The bounds on $\Delta$. From $E'=(w/D)E$, with $E(0)=1$ and $E(\infty)=0$,
\begin{equation}
-1=\int_0^\infty E'\,dz=-\int_0^\infty\frac{V+v}{D}E\,dz
\;\Rightarrow\;
1-\Delta=\int_0^\infty\frac vD E\,dz .\label{eq:parts}
\end{equation}
The integrals for $\Delta$ and $1-\Delta$ are both positive when there is stirring, so $0<\Delta<1$ and $k_{\rm eff}$ lies between $k$ and 1. Without stirring $\Delta=1$ and $k_{\rm eff}=1$: a steady crystal must then take up solute as fast as the melt delivers it.

Q: With stirring the crystal takes up less than is delivered. Where does the rest go in a steady state?

A: It leaves sideways. Integrate \eqref{eq:transport} over $z$, writing $C'=(C-C_L)'$ and integrating the second term by parts:
\begin{align}
0&=-DC'(0)-\big[w(C-C_L)\big]_0^\infty+\int_0^\infty w'(C-C_L)\,dz\nonumber\\
&=V(1-k)C_0-V(C_0-C_L)-\int_0^\infty v'(C-C_L)\,dz .
\end{align}
Hence $V(C_L-kC_0)=\int_0^\infty v'(C-C_L)\,dz$. By continuity $v'=-w'$ is the radial outflow per unit volume, so the right side is the excess solute carried outwards.

\section{The approximation}

Q: The Burton-Prim-Slichter (BPS) formula contains an exponential and a layer thickness. I see neither in \eqref{eq:wilson}.

A: Separate growth from stirring. With $s=V/D$,
\begin{equation}
\Delta=s\int_0^\infty W(z)e^{-sz}dz,\qquad
W(z)=\exp\!\left[-\frac1D\int_0^z v\,dz'\right].\label{eq:W}
\end{equation}
The weight $W$ falls continuously from 1. It tends to 0, with a finite area beneath it, when the inflow persists far from the crystal, as under a rotating disk; this is assumed from here on. Now replace the continuous $v$ by a step: zero for $z<\delta$ and infinitely fast beyond. Then $W=1$ inside the film and $W=0$ outside, so
\begin{equation}
\Delta=s\int_0^\delta e^{-sz}dz=1-e^{-s\delta}.
\end{equation}
The denominator of \eqref{eq:wilson} becomes $1-(1-k)(1-e^{-s\delta})=k+(1-k)e^{-s\delta}$, and
\begin{equation}
k_{\rm eff}=\frac{k}{k+(1-k)e^{-V\delta/D}} .\label{eq:bps}
\end{equation}

Q: Is a stagnant film enough, or must the outer flow really be infinite?

A: Both parts are needed. Let the outer flow have finite speed $U$. Then
\begin{align}
\Delta&=s\left[\frac{1-e^{-s\delta}}s+\frac{e^{-s\delta}}{s+U/D}\right]
=1-e^{-s\delta}+\frac{V}{V+U}e^{-s\delta},\\
1-\Delta&=\frac{U}{U+V}\,e^{-s\delta}.
\end{align}
The BPS form requires $U\gg V$. At slow growth that is not enough for $\delta$ to be the film's own thickness: for $V\ll U$, $-(D/V)\ln(1-\Delta)\simeq\delta+D/U$, so $U\gg D/\delta$ is needed too.

Q: I could instead define $\delta$ so that \eqref{eq:bps} gives the right answer. Then nothing has been approximated.

A: True. The definition
\begin{equation}
\delta(V)=-\frac DV\ln(1-\Delta)\label{eq:deltaV}
\end{equation}
turns \eqref{eq:wilson} into \eqref{eq:bps} identically, but it only renames $\Delta$. The approximation enters when $\delta$ is held fixed while $V$ changes. Suppose a fixed flow gave the same $\delta$ at every $V$. Then
\begin{equation}
\int_0^\infty We^{-sz}dz=\int_0^\delta e^{-sz}dz\qquad\text{for all }s>0,
\end{equation}
and uniqueness of the Laplace transform forces $W$ to be the step. A finite continuous $v$ gives a continuous, positive $W$, so its $\delta$ must vary with $V$.

\section{Sign and size of the error}

Q: In which direction does a fixed $\delta$ err?

A: Choose the slow-growth value. For $s\to0$, \eqref{eq:W} gives $\Delta\simeq sM_0$ with $M_0=\int_0^\infty W\,dz$, so $\delta\to M_0$. Let $\Theta(z)$ be 1 for $z<M_0$ and 0 beyond. As $\Theta$ and $W$ have equal areas, a constant may be subtracted from the exponential:
\begin{equation}
\int_0^\infty(\Theta-W)e^{-sz}dz
=\int_0^\infty(\Theta-W)\left(e^{-sz}-e^{-sM_0}\right)dz\ge0 .
\end{equation}
Both factors are non-negative for $z<M_0$ and both are non-positive beyond. Therefore $\Delta\le1-e^{-sM_0}$. BPS with $\delta=M_0$ overestimates $k_{\rm eff}$ for $k<1$ and underestimates it for $k>1$, where \eqref{eq:wilson} decreases with $\Delta$. Here $M_0$ belongs to the same flow as $\Delta$.

Q: How large is the error when growth is slow?

A: Put $M_1=\int_0^\infty zW\,dz$. Then $\Delta=sM_0-s^2M_1+O(s^3)$, and $-\ln(1-\Delta)=\Delta+\Delta^2/2+\dots$ gives
\begin{equation}
\delta(V)=M_0\left[1-c\,sM_0+O(s^2)\right],\qquad
c=\frac{M_1}{M_0^2}-\frac12 .
\end{equation}
The inequality implies $c\ge0$. As an illustration of the approach to the step, take $W=\exp[-(z/\ell)^m]$, that is $v\propto z^{m-1}$, with $k=0.087$ and $VM_0/D=1$. Numerical quadrature of \eqref{eq:W} shows BPS exceeding Wilson's $k_{\rm eff}$ by 5.3\% for $m=3$, 0.42\% for $m=12$ and 0.028\% for $m=48$.

\section{A rotating crystal}

Q: What is $v$ for a real stirring flow?

A: For a wide disk rotating at angular speed $\omega$ in a melt of kinematic viscosity $\nu$, use $\zeta=z\sqrt{\omega/\nu}$, radial velocity $r\omega F$, azimuthal velocity $r\omega G$ and $w=\sqrt{\nu\omega}\,H$. Continuity and the two momentum balances become the von K\'arm\'an equations
\begin{equation}
H'=-2F,\quad F''=F^2-G^2+HF',\quad G''=2FG+HG' .
\end{equation}
At the disk $F=0$, $G=1$ and $H=-S$, where $S=V/\sqrt{\nu\omega}$ accounts for melt drawn into the crystal; far away $F,G\to0$. For slow growth set $S=0$. Then $F''(0)=-1$, so $F=F'(0)\zeta-\zeta^2/2+\dots$ and $H=-F'(0)\zeta^2+\zeta^3/3+\dots$. In physical units
\begin{equation}
v=az^2-bz^3+\dots,\quad
a=F'(0)\,\omega^{3/2}\nu^{-1/2},\quad b=\frac{\omega^2}{3\nu}.
\end{equation}
Numerical solution by collocation gives $F'(0)=0.5102$.

Q: Does the first term suffice?

A: It does when the solute layer is thin compared with the viscous layer, that is, for large Schmidt number ${\rm Sc}=\nu/D$. With $L=(3D/a)^{1/3}$ the weight is $e^{-(z/L)^3}$, and
\begin{equation}
M_0=L\,\Gamma(4/3)=1.61\,D^{1/3}\nu^{1/6}\omega^{-1/2}.\label{eq:thin}
\end{equation}
The cubic term multiplies $W$ by $1+bz^4/(4D)$ to first order. Using $\int_0^\infty x^4e^{-x^3}dx=\Gamma(5/3)/3$ and $L^3/D=3/a$, the relative change is
\begin{equation}
\frac{\delta M_0}{M_0}=\frac{bL^5\,\Gamma(5/3)}{12D\,L\,\Gamma(4/3)}
=\frac{bL}{4a}\frac{\Gamma(5/3)}{\Gamma(4/3)}=0.298\,{\rm Sc}^{-1/3}.
\end{equation}
For ${\rm Sc}=13$ this first-order estimate is 13\%, which is not small; the full flow gives 16\%.

Q: And when growth is fast?

A: For the quadratic flow $M_1=L^2\Gamma(5/3)/2$, so $c=0.066$ and the initial drift of $\delta$ is weak. At high speed the layer has thickness $D/V$, and \eqref{eq:parts} yields
\begin{equation}
1-\Delta\simeq\frac aD\int_0^\infty z^2e^{-sz}dz=\frac{2a}{Ds^3}=\frac{2aD^2}{V^3}.
\end{equation}
Expanding $e^{-az^3/3D}$ once more gives the relative correction $-60/(sL)^3$, so the law needs $(sL)^3\gg60$. It also needs $S\ll1$, since $a$ was computed without suction, and $S\,{\rm Sc}\gg2$, since the cubic term of $v$ adds the relative correction $-3b/(as)=-1/[F'(0)S\,{\rm Sc}]$. As $sL\approx1.8\,S\,{\rm Sc}^{2/3}$, these conditions can hold together only for large Sc; at ${\rm Sc}=1000$ and $(sL)^3=6000$ the full flow still lies 4\% below the law. In that range $k_{\rm eff}$ approaches 1 algebraically, because even a thin layer feels some inflow. A film taken as stagnant predicts an exponential approach.

\section{Gallium in germanium}

Q: Does any of this matter for a pulled crystal?

A: Take rough values for Czochralski germanium doped with gallium: $k=0.087$, $D=1.0\times10^{-4}$ cm$^2$/s, $\nu=1.3\times10^{-3}$ cm$^2$/s, rotation at 20 rpm ($\omega=2.094$ rad/s) and $V=1$ mm/min $=1.667\times10^{-3}$ cm/s. Then $s=16.67$ cm$^{-1}$ and $S=0.032$. I solve the von K\'arm\'an equations by collocation with this $S$ and evaluate \eqref{eq:Delta} by Simpson's rule, which gives $\Delta=0.2754$. Hence
\begin{equation}
k_{\rm eff}=\frac{0.087}{1-0.913\times0.2754}=0.1162,
\end{equation}
and \eqref{eq:deltaV} gives $\delta(V)=193$ $\mu$m. The slow-growth thickness is 198 $\mu$m for the full flow and 171 $\mu$m from \eqref{eq:thin}. With 198 $\mu$m, $s\delta=0.330$ and BPS gives $0.087/(0.087+0.913e^{-0.330})=0.117$, only 0.7\% above Wilson's value. With 171 $\mu$m it gives 0.112, which is 3.3\% below.

Q: So the fixed thickness is harmless?

A: At this speed, yes. Now vary $V$ with all other inputs held fixed:
\begin{center}
\begin{tabular}{ccccc}
$V$ & $\delta(V)$ & Wilson & BPS & BPS\\
mm/min & $\mu$m & & 198 $\mu$m & 171 $\mu$m\\
\hline
0.2 & 197 & 0.0924 & 0.0924 & 0.0916\\
1 & 193 & 0.116 & 0.117 & 0.112\\
3 & 184 & 0.193 & 0.204 & 0.183\\
10 & 157 & 0.566 & 0.721 & 0.621
\end{tabular}
\end{center}
At 10 mm/min the full-flow thickness overestimates $k_{\rm eff}$ by 27\% relative to Wilson's value. The thin-layer thickness errs low up to 3 mm/min and high at 10 mm/min, because $\delta(V)$ has by then fallen below 171 $\mu$m. The fast-growth law is not yet reached: $L=171/0.893=191$ $\mu$m gives $(sL)^3\approx32$, below 60.

Q: The suction $S$ changes the flow with $V$. Could that be what moves $\delta$?

A: It acts the other way here. If the stirring flow is frozen at its $S=0$ form, $\delta$ at 10 mm/min is 153 $\mu$m, whereas the flow with suction gives 157 $\mu$m. The decrease from 198 $\mu$m therefore comes from the continuous shape of $W$, and suction offsets a little of it.

Q: How close is the model to a real puller?

A: Take a crystal of radius $R=2.5$ cm. The row at 10 mm/min only illustrates the formula: whether a crystal can grow that fast depends on heat removal, which is not modelled. The diffusivity is a rough input. Halving it gives $k_{\rm eff}=0.134$ and doubling it gives 0.106, a far larger change than the BPS error at 1 mm/min. Real melts also break the assumption of purely rotation-driven flow. For an expansion coefficient of $10^{-4}$ K$^{-1}$ and a 20 K difference across the melt, the ratio of buoyant to centrifugal force, $g\beta\Delta T/(\omega^2R)$, is 0.18. This small force ratio does not make buoyancy negligible. The corresponding speed scale, $\sqrt{g\beta\Delta T R}\approx2.2$ cm/s, exceeds the peak radial stirring speed under the crystal's rim, about 0.9 cm/s, so buoyancy may reshape the flow. Weakening $v$ by 18\% would raise $k_{\rm eff}$ to 0.119, but this only shows the sensitivity to $v$; the actual effect needs a flow calculation for the whole melt.

Q: What of the equal densities and the steady state?

A: With unequal densities, mass conservation makes the melt approach at $V\rho_s/\rho_l$. The derivation then holds with that speed and with $C$ and $k$ expressed in mass fractions. A density ratio of 0.95 lowers $k_{\rm eff}$ to 0.115. The layer adjusts in about $\delta^2/D=3.7$ s, while a melt 5 cm deep, at least as wide as the crystal, lasts 3000 s or longer, so $C_L$ may drift slowly without spoiling the steady balance. The layer is also thin compared with the crystal, $\delta/R=0.008$. The planar interface also limits the doping: the temperature gradient in the melt must exceed $|m|(1-k)C_0V/D$, with $m$ the liquidus slope, or constitutional supercooling sets in. For an ideal-solution slope of about 300 K per unit mole fraction and $10^{19}$ cm$^{-3}$ of gallium in the crystal, this is roughly 12 K/cm at 1 mm/min and 120 K/cm at 10 mm/min. Crucible rotation, turbulence and facets are not covered: the first two change $v$ and may make it vary with radius or time, and a facet may alter $k$ itself. Where $C$ varies along the interface, \eqref{eq:wilson} no longer follows from the one-dimensional balance.
